# Transistors with no trap-induced shift at a mean of five traps: test program

```python
# Result under test: if the number N of active (charged) traps per transistor
# is Poisson distributed with mean mu = 5, the fraction of transistors with
# zero trap-induced threshold shift is exp(-5), about 0.7 percent.
# Symbols: mu = mean trap number, eta = mean threshold shift per trap,
# sites = number of possible trap sites under one gate.
# The random experiment scatters traps over an array of gates and counts.
import math
import numpy as np
import sympy as sp
from scipy import constants, integrate, special, stats

# Inputs: rough typical values for a small stressed silicon transistor
width_nm, length_nm = 50.0, 20.0
oxide_nm = 1.0
kappa = 3.9
density_cm2 = 5.0e11
resolution_mV = 1.0
relative_spread = 0.20
recovered = 0.20
sample_size = 1000

area_nm2 = width_nm * length_nm
mu = density_cm2 * area_nm2 * 1e-14
p_zero = math.exp(-mu)
p_one = mu * math.exp(-mu)
assert abs(mu - 5.0) < 1e-12
assert round(100 * p_zero, 1) == 0.7

# Many rare independent sites: symbolic limit of the all-inactive probability
m_sym, sites_sym = sp.symbols("m M", positive=True)
limit_value = sp.limit((1 - m_sym / sites_sym)**sites_sym, sites_sym, sp.oo)
assert sp.simplify(limit_value - sp.exp(-m_sym)) == 0

# Normalization and mean from explicit sums of the weights mu^n / n!
weights = [mu**n / math.factorial(n) for n in range(80)]
weight_sum = sum(weights)
assert abs(weights[0] / weight_sum - p_zero) < 1e-14
mean_from_sum = sum(n * w for n, w in enumerate(weights)) / weight_sum
assert abs(mean_from_sum - mu) < 1e-12

# Finite number of sites: one possible site per square nanometre
sites = int(round(area_nm2))
p_finite = (1 - mu / sites)**sites
p_expanded = math.exp(-mu - mu**2 / (2 * sites))
assert abs(p_finite / p_expanded - 1) < 1e-4

# Charge-sheet shift per trap, in SI and independently in Gaussian units
eta_mV = 1e3 * constants.e * oxide_nm * 1e-9 / (
    kappa * constants.epsilon_0 * area_nm2 * 1e-18)
charge_esu = constants.e * constants.c * 10
eta_statvolt = 4 * math.pi * charge_esu * oxide_nm * 1e-7 / (
    kappa * area_nm2 * 1e-14)
assert abs(eta_statvolt * constants.c * 1e-6 * 1e3 / eta_mV - 1) < 1e-6
mean_shift = mu * eta_mV
std_shift = eta_mV * math.sqrt(2 * mu)


def fraction_below(limit_mV, step_mV):
    """Fraction with total shift below limit, for exponential steps."""
    total = math.exp(-mu)
    for n in range(1, 80):
        p_n = math.exp(-mu) * mu**n / math.factorial(n)
        total += p_n * special.gammainc(n, limit_mV / step_mV)
    return total


p_unresolved = fraction_below(resolution_mV, eta_mV)
p_unresolved_double = fraction_below(resolution_mV, 2 * eta_mV)

# Random experiment: uniform trap positions over a rectangular gate array
rng = np.random.default_rng(20240)
columns, rows = 800, 500
gates = columns * rows
trap_total = int(round(density_cm2 * 1e-14 * area_nm2 * gates))
x_nm = rng.random(trap_total) * columns * width_nm
y_nm = rng.random(trap_total) * rows * length_nm
column = np.minimum((x_nm // width_nm).astype(int), columns - 1)
row = np.minimum((y_nm // length_nm).astype(int), rows - 1)
gate = row * columns + column
counts = np.bincount(gate, minlength=gates)
steps = rng.exponential(eta_mV, trap_total)
shifts = np.bincount(gate, weights=steps, minlength=gates)


def five_sigma(p):
    """Five standard errors of a fraction counted over all gates."""
    return 5 * math.sqrt(p * (1 - p) / gates)


sim_zero = np.mean(shifts == 0)
sim_one = np.mean(counts == 1)
sim_unresolved = np.mean(shifts < resolution_mV)
assert abs(sim_zero - p_zero) < five_sigma(p_zero)
assert abs(sim_one - p_one) < five_sigma(p_one)
assert abs(sim_unresolved - p_unresolved) < five_sigma(p_unresolved)
assert abs(shifts.mean() / mean_shift - 1) < 0.01
assert abs(shifts.std() / std_shift - 1) < 0.01

# Scatter of the number of unshifted transistors between finite samples
expected_empty = sample_size * p_zero
scatter_empty = math.sqrt(sample_size * p_zero * (1 - p_zero))
empty_groups = (shifts == 0).reshape(-1, sample_size).sum(axis=1)
# 400 groups fix a standard deviation to about 4 percent
assert abs(empty_groups.std() / scatter_empty - 1) < 0.18

# Recovery: each trap discharges independently before readout
p_recovered = math.exp(-(1 - recovered) * mu)
kept = rng.random(trap_total) >= recovered
counts_kept = np.bincount(gate[kept], minlength=gates)
sim_recovered = np.mean(counts_kept == 0)
assert abs(sim_recovered - p_recovered) < five_sigma(p_recovered)

# Spread of the mean between transistors: gamma distribution, by quadrature
p_spread = (1 + mu * relative_spread**2)**(-1 / relative_spread**2)
gamma_law = stats.gamma(a=1 / relative_spread**2,
                        scale=mu * relative_spread**2)
p_quad = integrate.quad(lambda m: math.exp(-m) * gamma_law.pdf(m),
                        0, 20, epsabs=1e-12, limit=200)[0]
assert abs(p_quad / p_spread - 1) < 1e-6
assert p_spread > p_zero

# Normal-curve shortcut: area of the unit bin centred on zero traps
normal_law = stats.norm(mu, math.sqrt(mu))
p_normal = normal_law.cdf(0.5) - normal_law.cdf(-0.5)
assert p_normal > 2 * p_zero

print(f"Gate width: {width_nm:.0f} nm")
print(f"Gate length: {length_nm:.0f} nm")
print(f"Gate area: {area_nm2:.0f} nm2")
print(f"Equivalent oxide thickness: {oxide_nm:.1f} nm")
print(f"Relative permittivity of SiO2: {kappa:.1f}")
print(f"Active-trap density: {density_cm2:.1e} cm^-2")
print(f"Mean trap number mu: {mu:.3f}")
print(f"Sum of weights mu^n/n!: {weight_sum:.4f}")
print(f"Fraction with no trap: {p_zero:.6f}")
print(f"Fraction with no trap: {100*p_zero:.3f} percent")
print(f"Fraction with one trap: {100*p_one:.2f} percent")
print(f"Gates in random experiment: {gates}")
print(f"Traps in random experiment: {trap_total}")
print(f"Counted unshifted fraction: {100*sim_zero:.3f} percent")
print(f"Counted one-trap fraction: {100*sim_one:.2f} percent")
print(f"Sample size: {sample_size} transistors")
print(f"Expected unshifted in sample: {expected_empty:.2f}")
print(f"Scatter of that number: {scatter_empty:.2f}")
print(f"Normal-curve shortcut: {100*p_normal:.2f} percent")
print(f"Mean shift per trap eta: {eta_mV:.2f} mV")
print(f"Mean total shift: {mean_shift:.1f} mV")
print(f"Standard deviation of shift: {std_shift:.1f} mV")
print(f"Possible sites per gate: {sites}")
print(f"No trap, finite sites: {100*p_finite:.3f} percent")
print(f"Relative spread of mean: {100*relative_spread:.0f} percent")
print(f"No trap, spread mean: {100*p_spread:.2f} percent")
print(f"Traps recovered at readout: {100*recovered:.0f} percent")
print(f"Mean after recovery: {(1-recovered)*mu:.2f}")
print(f"No trap after recovery: {100*p_recovered:.2f} percent")
print(f"Instrument resolution: {resolution_mV:.1f} mV")
print(f"Shift below resolution: {100*p_unresolved:.2f} percent")
print(f"Same, counted: {100*sim_unresolved:.2f} percent")
print(f"Same, eta doubled: {100*p_unresolved_double:.2f} percent")
print("all assertions hold")
```

Running it gives:

```
Gate width: 50 nm
Gate length: 20 nm
Gate area: 1000 nm2
Equivalent oxide thickness: 1.0 nm
Relative permittivity of SiO2: 3.9
Active-trap density: 5.0e+11 cm^-2
Mean trap number mu: 5.000
Sum of weights mu^n/n!: 148.4132
Fraction with no trap: 0.006738
Fraction with no trap: 0.674 percent
Fraction with one trap: 3.37 percent
Gates in random experiment: 400000
Traps in random experiment: 2000000
Counted unshifted fraction: 0.682 percent
Counted one-trap fraction: 3.39 percent
Sample size: 1000 transistors
Expected unshifted in sample: 6.74
Scatter of that number: 2.59
Normal-curve shortcut: 1.51 percent
Mean shift per trap eta: 4.64 mV
Mean total shift: 23.2 mV
Standard deviation of shift: 14.7 mV
Possible sites per gate: 1000
No trap, finite sites: 0.665 percent
Relative spread of mean: 20 percent
No trap, spread mean: 1.05 percent
Traps recovered at readout: 20 percent
Mean after recovery: 4.00
No trap after recovery: 1.83 percent
Instrument resolution: 1.0 mV
Shift below resolution: 1.52 percent
Same, counted: 1.54 percent
Same, eta doubled: 1.07 percent
all assertions hold
```
